**Exponential accuracy of a uniform grid for a contact resonance**

For a Lorentzian of full width $\Gamma$ and unit area, summed on an infinite grid of spacing $h$, the largest error over grid positions is $2/(e^{\pi\Gamma/h}-1)$. A tolerance $\epsilon$ therefore requires $h\le\pi\Gamma/\ln(1+2/\epsilon)$. The program asserts the closed form of the sum, the worst grid position, the decay rate and the spacing rule against direct sums. It also asserts that a level coupled to two discretized electrodes reproduces the wide-band Green function within 1%; the largest deviation found is 0.39%. For $\Gamma=5$ meV and $\epsilon=10^{-6}$ the output gives a largest spacing of 1.083 meV. Cutting the grid at ±300 meV leaves an error of 0.5%, which analytic tails reduce to $3.1\times10^{-7}$ at $h=1$ meV. Direct sums minus quadrature agree with the pole formula for thermal windows: the 1 meV grid meets the tolerance at 300 K and 100 mV bias but has an error of $8.1\times10^{-5}$ at 4 K and 10 mV. The closing estimates size effects outside the model, among them tunnelling mass, charging and barrier field.

## Numerical verification

```python
# RESULT UNDER TEST
# A contact resonance L(E) = (gamma/pi)/((E-e0)^2+gamma^2), gamma = Gamma/2,
# summed on an infinite uniform grid of spacing h, gives
#   S = sinh(x)/(cosh(x)-cos(2 pi delta/h)),  x = pi Gamma/h,
# where delta is the distance of e0 from a node. The exact integral is 1,
# the worst error is 2/(exp(x)-1), and a tolerance eps needs
#   h <= pi Gamma / ln(1+2/eps).
# Gamma: full width at half maximum; energies are in meV unless stated.
# Fermi factors add poles at height pi k T above the real axis.
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

width_left, width_right = 4.0, 1.0
width = width_left + width_right
gamma = width / 2
tolerance = 1e-6
k_mev = const.k / const.e * 1e3


def line(energy):
    """Normalized resonance centred at zero; also valid for complex energy."""
    return gamma / math.pi / (energy**2 + gamma**2)


def tails(start_right, start_left):
    """Exact area beyond the two ends of a window."""
    return (math.atan(gamma / start_right)
            + math.atan(gamma / start_left)) / math.pi


def grid_sum(h, delta=0.0, n_max=20000):
    """Direct sum; far tail replaced by its integral from half a step out."""
    nodes = np.arange(-n_max, n_max + 1) * h - delta
    edge = (n_max + 0.5) * h
    return h * math.fsum(line(nodes)) + tails(edge - delta, edge + delta)


def worst_error(h):
    return 2 / math.expm1(math.pi * width / h)


# Green function: diagonalize a level coupled to two discrete continua.
bath_step, bath_half, eta = 1.0, 400.0, 2.0
bath = np.arange(-bath_half, bath_half + 0.5 * bath_step, bath_step)
nb = len(bath)
ham = np.diag(np.concatenate(([0.0], bath, bath)))
ham[0, 1:nb + 1] = math.sqrt(width_left * bath_step / (2 * math.pi))
ham[0, nb + 1:] = math.sqrt(width_right * bath_step / (2 * math.pi))
ham[1:, 0] = ham[0, 1:]
levels, vectors = np.linalg.eigh(ham)
probe = np.linspace(-20, 20, 41) + 1j * eta
green_diag = np.array([np.sum(vectors[0]**2 / (z - levels)) for z in probe])
green_wide = 1 / (probe + 1j * gamma)
green_dev = np.max(np.abs(green_diag / green_wide - 1))
# The finite band gives a relative correction of order Gamma/(pi*400 meV).
assert green_dev < 0.01

# Transmission area from the Green function by quadrature.


def transmission(energy):
    return width_left * width_right * abs(1 / (energy + 1j * gamma))**2


area_quad = (quad(transmission, -np.inf, 0, epsabs=1e-10)[0]
             + quad(transmission, 0, np.inf, epsabs=1e-10)[0])
area_formula = 2 * math.pi * width_left * width_right / width
assert abs(area_quad / area_formula - 1) < 1e-8

print(f"Gamma_L, Gamma_R, Gamma: {width_left}, {width_right}, {width} meV")
print(f"Green function, largest deviation: {100*green_dev:.2f} %")
print(f"transmission area, quadrature: {area_quad:.5f} meV")

# Closed form for several spacings and grid positions.
for h in (10.0, 5.0, 2.5, 1.25):
    x = math.pi * width / h
    for fraction in (0.0, 0.13, 0.25, 0.5):
        closed = math.sinh(x) / (math.cosh(x)
                                 - math.cos(2 * math.pi * fraction))
        assert abs(grid_sum(h, fraction * h) - closed) < 1e-11
    scan = [abs(grid_sum(h, f * h) - 1) for f in np.linspace(0, 0.5, 11)]
    assert int(np.argmax(scan)) == 0

ratios = [0.5, 1, 2, 3, 4, 5]
direct_errors = []
for ratio in ratios:
    h = width / ratio
    error = grid_sum(h) - 1
    direct_errors.append(error)
    assert abs(error - worst_error(h)) < 1e-12 + 1e-9 * error
    print(f"Gamma/h={ratio}: h={h:.3f} meV, worst error={error:.3e}")
slope = -math.log(direct_errors[4] / direct_errors[3])
assert abs(slope - math.pi) < 1e-3
print(f"log-error drop, Gamma/h from 3 to 4: {slope:.5f}")
print(f"midway-grid error at Gamma/h=1: {grid_sum(width, width/2)-1:.4e}")

# Spacing rule.
h_max = math.pi * width / math.log1p(2 / tolerance)
error_at_max = grid_sum(h_max) - 1
assert abs(error_at_max / tolerance - 1) < 1e-5
assert grid_sum(1.05 * h_max) - 1 > tolerance
print(f"tolerance: {tolerance:.0e}")
print(f"largest spacing: {h_max:.4f} meV = {h_max*1e-3:.3e} eV")
print(f"Gamma/h at largest spacing: {width/h_max:.3f}")
print(f"direct error at largest spacing: {error_at_max:.4e}")
print(f"direct error with 5% larger spacing: {grid_sum(1.05*h_max)-1:.3e}")

# A finite window, bare and with analytic tails.
h_use, half_window = 1.0, 300.0
n_side = round(half_window / h_use)
window_nodes = np.arange(-n_side, n_side + 1) * h_use
bare = h_use * math.fsum(line(window_nodes))
edge = half_window + h_use / 2
corrected = bare + tails(edge, edge)
infinite_error = grid_sum(h_use) - 1
end_error = corrected - 1 - infinite_error
end_formula = h_use**2 * gamma / (6 * math.pi * half_window**3)
fine_bare = 0.5 * math.fsum(line(np.arange(-600, 601) * 0.5))
assert abs((1 - bare) / (width / (math.pi * half_window)) - 1) < 0.01
assert abs((1 - fine_bare) / (1 - bare) - 1) < 0.01
assert abs(end_error / end_formula - 1) < 0.02
assert abs(corrected - 1) < tolerance
print(f"practical grid: h={h_use} meV, +/-{half_window:.0f} meV, "
      f"{len(window_nodes)} points")
print(f"infinite-grid error at practical h: {infinite_error:.3e}")
print(f"bare window error: {bare-1:.4e}")
print(f"bare window error at h=0.5 meV: {fine_bare-1:.4e}")
print(f"tail-corrected error: {corrected-1:.3e}")
print(f"end error, direct and estimate: {end_error:.2e}, {end_formula:.2e}")
bare_cutoff = width / (math.pi * tolerance)
print(f"half-window, omitted area = tolerance: {bare_cutoff*1e-3:.0f} eV")

# Thermal bias window: direct sum minus quadrature, against the pole formula.


def thermal_case(temperature, bias, h):
    kt = k_mev * temperature
    mu = bias / 2
    reach = mu + 40 * kt

    def occupation(energy):
        return 0.5 * (np.tanh((energy + mu) / (2 * kt))
                      - np.tanh((energy - mu) / (2 * kt)))

    def integrand(energy):
        return line(energy) * occupation(energy)

    positive = {0.0, gamma, 4 * gamma, mu, mu + 5 * kt, reach}
    cuts = sorted(positive | {-p for p in positive})
    integral = sum(quad(integrand, a, b, epsabs=1e-13, epsrel=1e-11,
                        limit=200)[0] for a, b in zip(cuts[:-1], cuts[1:]))
    n_max = math.ceil(reach / h) + 1
    worst = 0.0
    for shift in np.linspace(0, h, 41):
        nodes = np.arange(-n_max, n_max + 1) * h + shift
        direct = h * math.fsum(integrand(nodes)) - integral

        def kernel(z):
            u = np.exp(2j * math.pi * (z - shift) / h)
            return u / (1 - u)

        total = occupation(1j * gamma) / (2j * math.pi) * kernel(1j * gamma)
        for m in range(8):
            height = 1j * math.pi * kt * (2 * m + 1)
            total += -kt * line(mu + height) * kernel(mu + height)
            total += kt * line(-mu + height) * kernel(-mu + height)
        predicted = 2 * (2j * math.pi * total).real
        assert abs(direct - predicted) < 1e-10
        worst = max(worst, abs(direct))
    return integral, worst


warm_area, warm_error = thermal_case(300.0, 100.0, h_use)
cold_area, cold_error = thermal_case(4.0, 10.0, h_use)
cold_fine = thermal_case(4.0, 10.0, h_use / 2)[1]
assert warm_error < tolerance < cold_error
assert cold_fine < cold_error / 100
print(f"resonance pole height: {gamma:.3f} meV")
print(f"Fermi pole height, 300 K: {math.pi*k_mev*300:.2f} meV")
print(f"Fermi pole height, 4 K: {math.pi*k_mev*4:.3f} meV")
print(f"300 K, 100 mV: area={warm_area:.4f}, worst error={warm_error:.2e}")
print(f"4 K, 10 mV: area={cold_area:.4f}, worst error={cold_error:.2e}")
print(f"4 K, 10 mV, h=0.5 meV: worst error={cold_fine:.2e}")

# Current per spin: full resonance and the 300 K, 100 mV window.
current_full = const.e / const.h * area_quad * 1e-3 * const.e * 1e9
print(f"full-resonance current per spin: {current_full:.1f} nA")
print(f"300 K, 100 mV current per spin: {current_full*warm_area:.1f} nA")

# Rough sizes of neglected effects in a thin silicide/n-silicon barrier.
depth_ev, side_nm, drop_v = 0.3, 2.0, 0.6
mass_light, mass_heavy, permittivity, gap_ev = 0.19, 0.92, 11.7, 1.1


def decay_per_nm(mass):
    return math.sqrt(2 * mass * const.m_e * depth_ev * const.e) \
        / const.hbar * 1e-9


kappa = decay_per_nm(mass_light)
kappa_heavy = decay_per_nm(mass_heavy)
wkb_light = depth_ev * 1e3 * math.exp(-2 * kappa * side_nm)
wkb_heavy = depth_ev * 1e3 * math.exp(-2 * kappa_heavy * side_nm)
log_slope = kappa * side_nm / (depth_ev * 1e3)
# Check the logarithmic slope by differentiating the tunnelling exponent.
step = 1e-4


def exponent(energy_ev):
    return -2 * side_nm * kappa * math.sqrt(1 - energy_ev / depth_ev)


numeric_slope = (exponent(step) - exponent(-step)) / (2 * step) * 1e-3
assert abs(numeric_slope / log_slope - 1) < 1e-5
pole = 1j * gamma
for _ in range(60):
    pole = 1j * gamma * np.exp(log_slope * pole)
assert abs(pole - 1j * gamma * np.exp(log_slope * pole)) < 1e-12
radius_nm = 1 / kappa
charging_ev = const.e / (4 * math.pi * const.epsilon_0 * permittivity
                         * radius_nm * 1e-9)
field = drop_v / (2 * side_nm * 1e-7) * 1e-6
state_drop_ev = drop_v / (2 * side_nm) * radius_nm
assert drop_v < gap_ev
print(f"rough barrier: depth {depth_ev} eV, {side_nm} nm per side")
print(f"rough masses: {mass_light}, {mass_heavy} m_e; "
      f"permittivity {permittivity}")
print(f"decay constant, light mass: {kappa:.2f} 1/nm")
print(f"rough width, light mass: {wkb_light:.2g} meV")
print(f"rough width, heavy mass: {wkb_heavy:.2g} meV")
print(f"width change across Gamma: {100*math.expm1(log_slope*width):.1f} %")
print(f"pole height with varying width: {pole.imag:.4f} meV")
print(f"state radius: {radius_nm:.2f} nm")
print(f"charging energy: {charging_ev:.2f} eV")
print(f"mean barrier field: {field:.1f} MV/cm")
print(f"potential drop across state radius: {state_drop_ev:.2f} eV")
print(f"barrier drop and rough silicon gap: {drop_v} V, {gap_ev} eV")
print("ALL CHECKS PASSED")
```

Printed output:

```
Gamma_L, Gamma_R, Gamma: 4.0, 1.0, 5.0 meV
Green function, largest deviation: 0.39 %
transmission area, quadrature: 5.02655 meV
Gamma/h=0.5: h=10.000 meV, worst error=5.249e-01
Gamma/h=1: h=5.000 meV, worst error=9.033e-02
Gamma/h=2: h=2.500 meV, worst error=3.742e-03
Gamma/h=3: h=1.667 meV, worst error=1.614e-04
Gamma/h=4: h=1.250 meV, worst error=6.975e-06
Gamma/h=5: h=1.000 meV, worst error=3.014e-07
log-error drop, Gamma/h from 3 to 4: 3.14167
midway-grid error at Gamma/h=1: -8.2848e-02
tolerance: 1e-06
largest spacing: 1.0827 meV = 1.083e-03 eV
Gamma/h at largest spacing: 4.618
direct error at largest spacing: 1.0000e-06
direct error with 5% larger spacing: 1.995e-06
practical grid: h=1.0 meV, +/-300 meV, 601 points
infinite-grid error at practical h: 3.014e-07
bare window error: -5.2959e-03
bare window error at h=0.5 meV: -5.3006e-03
tail-corrected error: 3.063e-07
end error, direct and estimate: 4.89e-09, 4.91e-09
half-window, omitted area = tolerance: 1592 eV
resonance pole height: 2.500 meV
Fermi pole height, 300 K: 81.22 meV
Fermi pole height, 4 K: 1.083 meV
300 K, 100 mV: area=0.7204, worst error=2.26e-07
4 K, 10 mV: area=0.7015, worst error=8.08e-05
4 K, 10 mV, h=0.5 meV: worst error=8.99e-08
full-resonance current per spin: 194.7 nA
300 K, 100 mV current per spin: 140.3 nA
rough barrier: depth 0.3 eV, 2.0 nm per side
rough masses: 0.19, 0.92 m_e; permittivity 11.7
decay constant, light mass: 1.22 1/nm
rough width, light mass: 2.3 meV
rough width, heavy mass: 0.0063 meV
width change across Gamma: 4.2 %
pole height with varying width: 2.4984 meV
state radius: 0.82 nm
charging energy: 0.15 eV
mean barrier field: 1.5 MV/cm
potential drop across state radius: 0.12 eV
barrier drop and rough silicon gap: 0.6 V, 1.1 eV
ALL CHECKS PASSED
```
